**Stoney curvature of an implanted wafer**

For a thin layer of thickness $h$ and mean in-plane stress $s$ on a wafer of thickness $H$ and biaxial modulus $M$, the curvature is $K=6sh/(MH^2)$, positive when the implanted face is concave. The program minimizes the elastic energy of bilayers and asserts that the curvature agrees with the finite-thickness formulas, for both the actual and the mismatch stress. It also asserts the thin-layer limit, the position of the zero-strain plane, the wafer's face stresses and the result for a Gaussian damage profile. An axisymmetric finite-element disc with a layer 0.05 times as thick as the wafer gives 0.9128 of the simple Stoney value, against 0.9124 from the bilayer formula; the asserted tolerance is 1.5%. The (001) biaxial modulus is compared with the full cubic stiffness tensor, and symbolic energy minimization confirms the gravity sag and, for a spherical trial shape, the large-deflection correction. For a 625 µm GaAs (001) wafer with a 100 nm layer at −200 MPa, the output gives a curvature of −2.48 × 10⁻³ m⁻¹ and a bow of 3.10 µm over a 100 mm diameter. The estimated gravity sag on a rim support is 6.7 µm, larger than the stress bow.

## Numerical verification

```python
"""Stoney relation for a thin stressed implanted layer on a thick elastic wafer:
    K = 6 s h / (M H^2)
K: curvature, positive when the implanted face is concave
s: mean in-plane layer stress, tensile positive;  h: layer thickness
M: biaxial modulus of the wafer;  H: wafer thickness
The relation and its finite-thickness forms are compared with energy
minimization and with an axisymmetric finite-element disc.
"""
import numpy as np
import sympy as sp
from scipy.constants import g as gravity


def stoney(stress, layer, modulus, wafer):
    return 6 * stress * layer / (modulus * wafer**2)


def mismatch_factor(a, m):
    """Correction to Stoney when the rigid-wafer (mismatch) stress is used."""
    return (1 + a) / (1 + 4*a*m + 6*a**2*m + 4*a**3*m + a**4*m**2)


def actual_factor(a, m):
    """Correction to Stoney when the actual mean layer stress is used."""
    return (1 + a) / (1 + m * a**3)


def gauss_layer(low, high, count):
    x, weight = np.polynomial.legendre.leggauss(count)
    return (low + high)/2 + (high - low)/2*x, (high - low)/2*weight


def relax(z, dz, modulus, free_strain):
    """Minimize elastic energy over midplane strain e0 and curvature K."""
    root = np.sqrt(dz * modulus)
    matrix = np.column_stack([root, -root * z])
    return np.linalg.lstsq(matrix, root * free_strain, rcond=None)[0]


def relaxed_bilayer(a, m, swelling):
    """Wafer thickness and wafer modulus are both one."""
    zs, ws = gauss_layer(-0.5, 0.5, 6)
    zf, wf = gauss_layer(0.5, 0.5 + a, 6)
    e0, curv = relax(np.r_[zs, zf], np.r_[ws, wf],
                     np.r_[np.ones(6), m*np.ones(6)],
                     np.r_[np.zeros(6), swelling*np.ones(6)])
    mean_stress = np.sum(wf * m * (e0 - curv*zf - swelling)) / a
    return e0, curv, mean_stress


# Energy minimum against the formulas from force and moment balance
swelling = 1e-3
for a, m in ((0.05, 0.7), (0.3, 1.4)):
    e0, curv, mean_stress = relaxed_bilayer(a, m, swelling)
    assert np.isclose(curv, stoney(-m*swelling, a, 1, 1)*mismatch_factor(a, m),
                      rtol=1e-9)
    assert np.isclose(curv, stoney(mean_stress, a, 1, 1)*actual_factor(a, m),
                      rtol=1e-9)

# Thin-layer limit: error slope, zero-strain plane, wafer face stresses
a, m = 1e-4, 0.8
e0, curv, mean_stress = relaxed_bilayer(a, m, swelling)
thin_slope = (curv / stoney(-m*swelling, a, 1, 1) - 1) / a
zero_plane = e0 / curv
top_coefficient = (e0 - curv/2) / (mean_stress * a)
back_coefficient = (e0 + curv/2) / (mean_stress * a)
assert abs(thin_slope - (1 - 4*m)) < 2e-3
assert abs(zero_plane + 1/6) < 1e-3
assert abs(top_coefficient + 4) < 2e-3
assert abs(back_coefficient - 2) < 2e-3

# Graded damage: only the integrated force and its centroid depth matter
z, dz = gauss_layer(-0.5, 0.5, 400)
depth, width = 0.08, 0.015
profile = swelling * np.exp(-((0.5 - z - depth)/width)**2 / 2)
graded_curv = relax(z, dz, np.ones_like(z), profile)[1]
graded_force = -swelling * width * np.sqrt(2*np.pi)
graded_ratio = graded_curv / (6 * graded_force)
assert abs(graded_ratio - (1 - 2*depth)) < 1e-5

# A linear temperature profile, hot on the implanted face, bends it convex
thermal_unit = relax(z, dz, np.ones_like(z), z)[1]
assert abs(thermal_unit + 1) < 1e-10


def disc_curvature(a, m, swelling, nu_wafer=0.3, nu_layer=0.2, radius=25.0):
    """Free axisymmetric disc, nine-node elements, isotropic layer swelling."""
    r_edges = radius * (1 - (1 - np.linspace(0, 1, 25))**2)
    z_edges = np.r_[np.linspace(-0.5, 0.5, 5), 0.5 + a]

    def with_midpoints(edges):
        nodes = np.empty(2*len(edges) - 1)
        nodes[::2] = edges
        nodes[1::2] = (edges[1:] + edges[:-1]) / 2
        return nodes

    r, zn = with_midpoints(r_edges), with_midpoints(z_edges)
    nz = len(zn)
    size = 2 * len(r) * nz
    stiffness, load = np.zeros((size, size)), np.zeros(size)
    points, weights = np.polynomial.legendre.leggauss(3)

    def shape(x):
        return (np.array([x*(x - 1)/2, 1 - x*x, x*(x + 1)/2]),
                np.array([x - 0.5, -2*x, x + 0.5]))

    wafer_biaxial = 1.0
    free = swelling * np.array([1.0, 1.0, 1.0, 0.0])
    for j in range(len(z_edges) - 1):
        in_layer = j == len(z_edges) - 2
        nu = nu_layer if in_layer else nu_wafer
        young = (m if in_layer else 1.0) * wafer_biaxial * (1 - nu)
        shear = young / (2*(1 + nu))
        lame = young * nu / ((1 + nu)*(1 - 2*nu))
        elastic = np.zeros((4, 4))
        elastic[:3, :3] = lame + 2*shear*np.eye(3)
        elastic[3, 3] = shear
        half_z = (z_edges[j+1] - z_edges[j]) / 2
        for i in range(len(r_edges) - 1):
            half_r = (r_edges[i+1] - r_edges[i]) / 2
            nodes = np.array([(2*i + p)*nz + 2*j + q
                              for p in range(3) for q in range(3)])
            dofs = np.column_stack([2*nodes, 2*nodes + 1]).ravel()
            for x, wx in zip(points, weights):
                lr, dr = shape(x)
                radial = r_edges[i] + half_r*(1 + x)
                for y, wy in zip(points, weights):
                    lz, dzeta = shape(y)
                    n_r = np.outer(dr, lz).ravel() / half_r
                    n_z = np.outer(lr, dzeta).ravel() / half_z
                    b = np.zeros((4, 18))
                    b[0, ::2] = n_r
                    b[1, ::2] = np.outer(lr, lz).ravel() / radial
                    b[2, 1::2] = n_z
                    b[3, ::2] = n_z
                    b[3, 1::2] = n_r
                    volume = wx * wy * half_r * half_z * radial
                    stiffness[np.ix_(dofs, dofs)] += volume * b.T @ elastic @ b
                    if in_layer:
                        load[dofs] += volume * b.T @ elastic @ free
    fixed = np.r_[2*np.arange(nz), 1]   # axis radial motion, one axial node
    active = np.setdiff1d(np.arange(size), fixed)
    motion = np.zeros(size)
    motion[active] = np.linalg.solve(stiffness[np.ix_(active, active)],
                                     load[active])
    probe = np.argmin(abs(r - radius/2))
    return 2 * (motion[2*probe*nz + 1] - motion[1]) / r[probe]**2


# The finite disc has a rim correction of order thickness/radius
fe_a, fe_m = 0.05, 0.7
fe_curv = disc_curvature(fe_a, fe_m, swelling)
fe_simple = stoney(-fe_m*swelling, fe_a, 1, 1)
fe_ratio = fe_curv / fe_simple
assert abs(fe_ratio / mismatch_factor(fe_a, fe_m) - 1) < 0.015
assert abs(fe_ratio - 1) > 0.05


def biaxial_modulus(c11, c12, c44, normal):
    """Full cubic tensor, equal in-plane strains, traction-free plane."""
    one = np.eye(3)
    cubic = np.zeros((3, 3, 3, 3))
    for i in range(3):
        cubic[i, i, i, i] = c11 - c12 - 2*c44
    tensor = (cubic + c12*np.einsum('ij,kl->ijkl', one, one)
              + c44*(np.einsum('ik,jl->ijkl', one, one)
                     + np.einsum('il,jk->ijkl', one, one)))
    n = np.array(normal, float)
    n /= np.linalg.norm(n)
    plane = one - np.outer(n, n)
    traction = np.einsum('ijkl,kl,j->i', tensor, plane, n)
    response = np.einsum('ijkl,j,l->ik', tensor, n, n)
    normal_strain = -np.linalg.solve(response, traction)
    stress = np.einsum('ijkl,kl->ij', tensor,
                       plane + np.outer(normal_strain, n))
    value = np.trace(stress) / 2
    assert np.allclose(stress, value*plane, atol=1e-9*value)
    return value


# Gravity sag of a rim-supported plate: unit radius, load and rigidity
r, nu, c1, c2 = sp.symbols('r nu c1 c2', positive=True)
w = c1*(r**2 - 1) + c2*(r**4 - 1)
bend_r, bend_t = sp.diff(w, r, 2), sp.expand(sp.diff(w, r)/r)
energy = sp.integrate(sp.expand(r*(((bend_r + bend_t)**2
                      - 2*(1 - nu)*bend_r*bend_t)/2 - w)), (r, 0, 1))
best = sp.solve([sp.diff(energy, c1), sp.diff(energy, c2)], [c1, c2], dict=True)
# Coefficients may be negative, so fall back on a linear solve without signs
b1, b2 = sp.symbols('b1 b2')
energy = energy.subs({c1: b1, c2: b2})
best = sp.solve([sp.diff(energy, b1), sp.diff(energy, b2)], [b1, b2], dict=True)[0]
unit_sag = -(best[b1] + best[b2])
assert sp.simplify(unit_sag - (5 + nu)/(64*(1 + nu))) == 0

# Large deflection, spherical trial shape; wafer thickness and Young modulus one
R, k = sp.symbols('R k', positive=True)
a1, a3, force = sp.symbols('a1 a3 force')
u = a1*r + a3*r**3
er, et = sp.diff(u, r) + (k*r)**2/2, sp.expand(u/r)
density = ((er**2 + et**2 + 2*nu*er*et)/(2*(1 - nu**2))
           + k**2/(12*(1 - nu)) + force*(er + et - k))
energy = sp.integrate(sp.expand(density*r), (r, 0, R))
best = sp.solve([sp.diff(energy, a1), sp.diff(energy, a3)], [a1, a3], dict=True)[0]
slope = sp.diff(energy.subs(best), k)
predicted_force = k*(1 + (1 - nu)*k**2*R**4/16) / (6*(1 - nu))
assert sp.simplify(slope.subs(force, predicted_force)) == 0

# Worked example: rough GaAs constants, round implant values, SI units inside
c11, c12, c44 = 119e9, 54e9, 60e9
density_mass, conductivity, expansion = 5300.0, 50.0, 6e-6
H, h, radius, stress = 625e-6, 100e-9, 50e-3, -200e6
layer_ratio, voltage, current = 0.8, 100e3, 1e-2
expansion_difference, warming = 1e-6, 50.0

M = biaxial_modulus(c11, c12, c44, (0, 0, 1))
M111 = biaxial_modulus(c11, c12, c44, (1, 1, 1))
assert np.isclose(M, c11 + c12 - 2*c12**2/c11, rtol=1e-10)
poisson = c12 / (c11 + c12)
K = stoney(stress, h, M, H)
K111 = stoney(stress, h, M111, H)
bow = K * radius**2 / 2
rigidity = M * H**3 / (12*(1 + poisson))
weight = density_mass * gravity * H
sag = float(unit_sag.subs(nu, poisson)) * weight * radius**4 / rigidity
heat_flux = voltage * current
temperature_drop = heat_flux * H / conductivity
K_thermal = -expansion * temperature_drop / H
warm_stress = -layer_ratio * M * expansion_difference * warming
a = h / (H - h)
thickness_error = (stoney(stress, h, M, H - h)*actual_factor(a, layer_ratio)/K - 1)
deflection_error = (1 - poisson) * (K*radius**2/(4*H))**2

print("TESTS")
print(f"thin-layer error slope, modulus ratio 0.8: {thin_slope:.3f}")
print(f"zero-strain plane z/H: {zero_plane:.4f}")
print(f"wafer stress/(s h/H), under layer: {top_coefficient:.3f}")
print(f"wafer stress/(s h/H), back face: {back_coefficient:.3f}")
print(f"graded profile, centroid depth/H: {depth:.3f}")
print(f"graded profile, K/Stoney: {graded_ratio:.5f}")
print(f"finite elements, h/Hs: {fe_a:.3f}, modulus ratio: {fe_m:.2f}")
print(f"finite elements, K/Stoney: {fe_ratio:.4f}")
print(f"bilayer formula, K/Stoney: {mismatch_factor(fe_a, fe_m):.4f}")
print("INPUTS")
print(f"C11, C12, C44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"wafer thickness: {H*1e6:.0f} um")
print(f"wafer diameter: {2*radius*1e3:.0f} mm")
print(f"layer thickness: {h*1e9:.0f} nm")
print(f"mean layer stress: {stress/1e6:.0f} MPa")
print(f"layer/wafer modulus ratio: {layer_ratio:.2f}")
print(f"mass density: {density_mass/1e3:.1f} g/cm3")
print(f"thermal conductivity: {conductivity:.0f} W/(m K)")
print(f"thermal expansion: {expansion*1e6:.1f} 1e-6/K")
print(f"ion energy, single charge: {voltage/1e3:.0f} keV")
print(f"beam current density: {current*1e2:.1f} uA/cm2")
print(f"expansion difference: {expansion_difference*1e6:.1f} 1e-6/K")
print(f"layer warming: {warming:.0f} K")
print("RESULTS")
print(f"biaxial modulus (001): {M/1e9:.1f} GPa")
print(f"biaxial modulus (111): {M111/1e9:.1f} GPa")
print(f"layer force per width: {stress*h:.2f} N/m")
print(f"curvature (001): {K*1e3:.3f} 1e-3/m")
print(f"radius of curvature (001): {1/abs(K):.1f} m")
print(f"edge height minus centre height: {bow*1e6:.3f} um")
print(f"curvature if wafer were (111): {K111*1e3:.3f} 1e-3/m")
print(f"wafer stress under layer: {-4*stress*h/H/1e3:.1f} kPa")
print(f"wafer stress at back: {2*stress*h/H/1e3:.1f} kPa")
print("NEGLECTED EFFECTS")
print(f"Poisson ratio along <100>: {poisson:.3f}")
print(f"gravity sag, rim support: {sag*1e6:.2f} um")
print(f"gravity sag/stress bow: {sag/abs(bow):.2f}")
print(f"beam heat flux: {heat_flux/1e4:.2f} W/cm2")
print(f"temperature drop across wafer: {temperature_drop*1e3:.2f} mK")
print(f"curvature from that drop: {K_thermal*1e3:.3f} 1e-3/m")
print(f"that curvature/stress curvature: {100*K_thermal/K:.2f} %")
print(f"stress from layer warming: {warm_stress/1e6:.2f} MPa")
print(f"warming stress/layer stress: {100*warm_stress/stress:.2f} %")
print(f"finite-thickness correction: {100*thickness_error:.4f} %")
print(f"large-deflection correction: {100*deflection_error:.6f} %")
print("checks complete")
```

Printed output:

```
TESTS
thin-layer error slope, modulus ratio 0.8: -2.200
zero-strain plane z/H: -0.1667
wafer stress/(s h/H), under layer: -4.000
wafer stress/(s h/H), back face: 2.000
graded profile, centroid depth/H: 0.080
graded profile, K/Stoney: 0.84000
finite elements, h/Hs: 0.050, modulus ratio: 0.70
finite elements, K/Stoney: 0.9128
bilayer formula, K/Stoney: 0.9124
INPUTS
C11, C12, C44: 119, 54, 60 GPa
wafer thickness: 625 um
wafer diameter: 100 mm
layer thickness: 100 nm
mean layer stress: -200 MPa
layer/wafer modulus ratio: 0.80
mass density: 5.3 g/cm3
thermal conductivity: 50 W/(m K)
thermal expansion: 6.0 1e-6/K
ion energy, single charge: 100 keV
beam current density: 1.0 uA/cm2
expansion difference: 1.0 1e-6/K
layer warming: 50 K
RESULTS
biaxial modulus (001): 124.0 GPa
biaxial modulus (111): 175.0 GPa
layer force per width: -20.00 N/m
curvature (001): -2.478 1e-3/m
radius of curvature (001): 403.6 m
edge height minus centre height: -3.097 um
curvature if wafer were (111): -1.756 1e-3/m
wafer stress under layer: 128.0 kPa
wafer stress at back: -64.0 kPa
NEGLECTED EFFECTS
Poisson ratio along <100>: 0.312
gravity sag, rim support: 6.68 um
gravity sag/stress bow: 2.16
beam heat flux: 0.10 W/cm2
temperature drop across wafer: 12.50 mK
curvature from that drop: -0.120 1e-3/m
that curvature/stress curvature: 4.84 %
stress from layer warming: -4.96 MPa
warming stress/layer stress: 2.48 %
finite-thickness correction: 0.0480 %
large-deflection correction: 0.000422 %
checks complete
```
